# One Half, Not Three Eighths: Classical Ionisation of a Metal Sphere: test program

```python
# Result under test: the classical ionisation energy of a neutral metal sphere
# is I = W + e^2/(2R).  The coefficient 3/8 is only the curvature part of the
# work from a fixed small height d to infinity; the part below d adds 1/8.
# Symbols (atomic units, e = 1): R sphere radius, W work function of the plane,
# d height above the surface, r = R + d, lam screening length, x = R/lam,
# rs density parameter, c quantum coefficient in I = W + (1/2 + c)/R.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import expit

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
KB = physical_constants["Boltzmann constant in eV/K"][0]


# ---------- ideal conductor: image formula against an equipotential fit ------
def outer_work(d, R):
    """Work to take the electron from height d to infinity, sphere charge +1."""
    r = R + d
    return 1 / r + R**3 / (2 * r**2 * (r**2 - R**2))


def fitted_energy(r, R, lmax=70):
    """Energy from surface multipoles that make the sphere an equipotential."""
    mu, _ = np.polynomial.legendre.leggauss(160)
    direct = -1 / np.sqrt(r**2 + R**2 - 2 * r * R * mu)
    columns = np.polynomial.legendre.legvander(mu, lmax)
    columns[:, 0] = -1.0                      # unknown surface potential
    sol = np.linalg.lstsq(columns, -direct - 1 / R, rcond=None)[0]
    ell = np.arange(1, lmax + 1)
    at_electron = 1 / r + np.sum(sol[1:] * (R / r) ** (ell + 1))
    return 0.5 * (sol[0] - at_electron)


fit_error = 0.0
for r_test in (1.3, 1.7, 3.0):
    formula = 0.5 - outer_work(r_test - 1.0, 1.0)
    fit_error = max(fit_error, abs(fitted_energy(r_test, 1.0) - formula))
assert fit_error < 1e-6

eps = sp.symbols("eps", positive=True)        # eps = d/R, energies times R
scaled = 1 / (1 + eps) + 1 / (2 * (1 + eps)**2 * ((1 + eps)**2 - 1))
curvature = sp.limit(sp.together(scaled - 1 / (4 * eps)), eps, 0)
assert curvature == sp.Rational(3, 8)


# ---------- screening metal, lam = 1: minimise its energy on radial shells ---
def shell_minimum(R, place, cells=900):
    """Minimum energy, sphere charge +1, electron at 'centre' or 'infinity'."""
    h = R / cells
    s = (np.arange(cells) + 0.5) * h
    matrix = np.zeros((cells + 1, cells + 1))
    matrix[:cells, :cells] = 1 / np.maximum.outer(s, s)
    matrix[np.arange(cells), np.arange(cells)] += 1 / (s**2 * h)
    matrix[:cells, cells] = -1.0
    matrix[cells, :cells] = 1.0
    external = -1 / s if place == "centre" else np.zeros(cells)
    sol = np.linalg.solve(matrix, np.append(-external, 1.0))
    return 0.5 * np.dot(sol[:cells], external) + 0.5 * sol[cells]


def shell_response(ell, R, cells=900):
    """Multipole response relative to an ideal conductor, from the shells."""
    h = R / cells
    s = (np.arange(cells) + 0.5) * h
    t = s / R
    big, small = np.maximum.outer(t, t), np.minimum.outer(t, t)
    matrix = (small / big)**ell / big / (R * (2 * ell + 1))
    matrix[np.arange(cells), np.arange(cells)] += 1 / (s**2 * h)
    charge = np.linalg.solve(matrix, t**ell / R)
    return np.dot(charge, t**ell) / (2 * ell + 1)


def response(x, lmax):
    """Response factors for l = 0..lmax from Bessel ratios, downward."""
    start = lmax + int(2 * x) + 100
    ratio = x / (start + 1 + np.hypot(start + 1, x))
    alpha = np.zeros(lmax + 1)
    for ell in range(start, -1, -1):
        if ell <= lmax:
            alpha[ell] = x * ratio / (x * ratio + 2 * ell + 1)
        ratio = 1 / (ratio + (2 * ell + 1) / x)
    return alpha


def charging(x):
    """Energy of the charged screening sphere, lam = 1."""
    y = x / np.tanh(x)
    return y / (y - 1) / (2 * x)


shell_rows = []
for R_test in (12.0, 24.0):
    far = shell_minimum(R_test, "infinity")
    centre = shell_minimum(R_test, "centre")
    assert abs(far - charging(R_test)) < 1e-3
    assert abs(centre + 0.5) < 2e-3
    shell_rows.append((R_test, far - centre, 0.5 + charging(R_test)))
alpha_test = response(12.0, 5)
alpha_error = max(abs(shell_response(k, 12.0) - alpha_test[k])
                  for k in (1, 2, 5))
assert alpha_error < 2e-3


def plane_binding(d):
    """Binding of the electron at height d over a screening plane, lam = 1."""
    def integrand(t):
        p = t / d
        return np.exp(-2 * t) / (np.hypot(1, p) + p)**2
    return quad(integrand, 0, 25, epsabs=1e-13, epsrel=1e-12)[0] / (2 * d)


surface_binding = 0.5 * quad(lambda p: 1 / (np.hypot(1, p) + p)**2,
                             0, np.inf)[0]
assert abs(surface_binding - 1 / 3) < 1e-7

# Curvature work below and above a height d, with lam << d << R
R_big, d_big = 4000.0, 40.0
l_big = 2200
ells = np.arange(1, l_big + 1)
r_big = R_big + d_big
terms = (R_big / r_big)**(2 * ells + 1) / r_big * response(R_big, l_big)[1:]
sphere_above = 1 / r_big + 0.5 * terms.sum()
sphere_below = charging(R_big) - sphere_above + 0.5
above = R_big * (sphere_above - plane_binding(d_big))
below = R_big * (sphere_below - (0.5 - plane_binding(d_big)))
assert abs(above - 3 / 8) < 3e-3
assert abs(below - 1 / 8) < 3e-3

# ---------- sodium-like example (rough typical inputs) -----------------------
R_ang, W_ev, rs = 10.0, 2.8, 4.0
R, W = R_ang / BOHR, W_ev / HARTREE
coulomb = HARTREE * BOHR
unit = coulomb / R_ang                        # e^2/R in eV
kF = (9 * np.pi / 4)**(1 / 3) / rs
lam = np.sqrt(np.pi / (4 * kF))
cut = 1 / (4 * W)
needed = brentq(lambda d: outer_work(d, R) - W - 0.5 / R, 0.5 * cut, cut)
screened_at_cut = plane_binding(cut / lam) / lam


# ---------- quantum term: jellium functional with a trial profile ------------
def jellium_energy(par, N, Z, R, r, h, weight):
    shift, width, power = par[0], np.exp(par[1]), np.exp(par[2])
    t = (r - R - shift) / width
    n = np.exp(-power * np.logaddexp(0, t))
    n *= N / (4 * np.pi * h * np.sum(r**2 * n))
    slope = power * expit(t) / width          # -n'/n
    third = np.cbrt(n)
    kinetic = 0.3 * (3 * np.pi**2)**(2 / 3) * n * third**2
    gradient = weight / 8 * n * slope**2
    exchange = -0.75 * (3 / np.pi)**(1 / 3) * n * third
    correl = -0.44 * n * third / ((3 / (4 * np.pi))**(1 / 3) + 7.8 * third)
    local = 4 * np.pi * h * np.sum(
        r**2 * (kinetic + gradient + exchange + correl))
    f = 4 * np.pi * r**2 * n
    df = 4 * np.pi * n * (2 * r - r**2 * slope)
    inside = h * (np.cumsum(f) - f / 2) - h**2 / 12 * df
    field = (Z * np.minimum(r / R, 1)**3 - inside)**2 / (2 * r**2)
    tail = (Z - N)**2 / (2 * r[-1])
    return local + h * (field.sum() - field[-1] / 2) + tail


def lowest(N, Z, R, step, weight, start):
    h = R / round(R / step)
    r = h * np.arange(1, int((R + 25) / h) + 1)
    point = np.array(start)
    for size in (0.2, 0.02):
        simplex = np.vstack([point, point + size * np.eye(3)])
        res = minimize(jellium_energy, point, (N, Z, R, r, h, weight),
                       method="Nelder-Mead",
                       options=dict(initial_simplex=simplex, xatol=1e-6,
                                    fatol=1e-10, maxiter=1500, maxfev=1500))
        point = res.x
    return res.fun, point


def jellium_series(step, weight):
    radii, mean, gap = [], [], []
    for Z in (216, 512, 1000, 2197, 4096):
        radius = rs * Z**(1 / 3)
        e0, best = lowest(Z, Z, radius, step, weight, (0.0, 0.0, 0.0))
        em = lowest(Z - 1, Z, radius, step, weight, best)[0]
        ep = lowest(Z + 1, Z, radius, step, weight, best)[0]
        radii.append(radius)
        mean.append((em - ep) / 2)            # (I + A)/2
        gap.append(em + ep - 2 * e0)          # I - A
    return np.array(radii), np.array(mean), np.array(gap)


jellium = []
for weight in (1 / 9, 1.0):
    radii, mean, gap = jellium_series(0.1, weight)
    fit = np.polyfit(1 / radii, mean, 2)
    fewer = np.polyfit(1 / radii[1:], mean[1:], 2)
    coarse_r, coarse_m, _ = jellium_series(0.2, weight)
    coarse = np.polyfit(1 / coarse_r, coarse_m, 2)
    line = np.polyfit(radii, 1 / gap, 1)      # charging radius against R
    assert abs(line[0] - 1) < 0.02
    jellium.append((weight, fit[2], fit[1], fewer[1] - fit[1],
                    coarse[1] - fit[1], line[0], line[1]))

# ---------- shell structure: free electrons in a hard sphere -----------------
M = 600
grid = np.arange(1, M + 1) / (M + 1)
levels = []
for ell in range(15):
    diag = 2 * (M + 1)**2 + ell * (ell + 1) / grid**2
    off = -np.ones(M - 1) * (M + 1)**2
    found = eigh_tridiagonal(diag, off, eigvals_only=True,
                             select="i", select_range=(0, 5))
    levels += [(value, 2 * (2 * ell + 1)) for value in found]
levels.sort()
assert abs(levels[0][0] / np.pi**2 - 1) < 1e-4
filled = np.cumsum([deg for _, deg in levels])
N_example = (R / rs)**3
counts = np.arange(int(N_example / 1.5), int(N_example * 1.5) + 1)
wall = rs * counts**(1 / 3) + 3 * np.pi / (8 * kF)
top = np.array([levels[np.searchsorted(filled, N)][0] for N in counts])
top = top / (2 * wall**2)
fermi = kF**2 / 2
assert abs(top.mean() / fermi - 1) < 0.1

# ---------- printed numbers --------------------------------------------------
print(f"conductor energy, formula minus fit, largest: {fit_error:.1e} e^2/R")
print(f"curvature coefficient of work above fixed d: {curvature} e^2/R")
print("screening sphere, energies in e^2/lam:")
for row in shell_rows:
    print(f"  R/lam={row[0]:.0f}: extraction, shells {row[1]:.5f},"
          f" formula {row[2]:.5f}")
print(f"multipole response, largest error: {alpha_error:.1e}")
print(f"binding at surface of screening plane: {surface_binding:.5f} e^2/lam")
print(f"large sphere: R/lam={R_big:.0f}, d/lam={d_big:.0f}")
print(f"  curvature work above d: {above:.5f} e^2/R")
print(f"  curvature work below d: {below:.5f} e^2/R")
print(f"  sum: {above + below:.5f} e^2/R")
print("sodium-like example (rough typical inputs):")
print(f"  R = {R_ang:.1f} angstrom, W = {W_ev:.2f} eV, rs = {rs:.1f} bohr")
print(f"  number of electrons: {N_example:.0f}")
print(f"  e^2 = {coulomb:.4f} eV angstrom; e^2/R = {unit:.4f} eV")
print(f"  e^2/(2R) = {unit / 2:.4f} eV; 3e^2/(8R) = {3 * unit / 8:.4f} eV")
print(f"  missing e^2/(8R) = {unit / 8:.4f} eV")
print(f"  I classical = {W_ev + unit / 2:.3f} eV")
print(f"  I with 3/8 = {W_ev + 3 * unit / 8:.3f} eV")
print(f"  A classical = {W_ev - unit / 2:.3f} eV")
print(f"  A with 5/8 = {W_ev - 5 * unit / 8:.3f} eV")
print(f"  image cutoff d0 = {cut * BOHR:.4f} angstrom")
print(f"  full image work from d0 = {outer_work(cut, R) * HARTREE:.4f} eV")
print(f"  cutoff giving 1/2 = {needed * BOHR:.4f} angstrom")
print(f"  shift needed = {(needed - cut) * BOHR:.4f} angstrom")
print(f"  estimate -d0^2/(2R) = {-cut**2 / (2 * R) * BOHR:.4f} angstrom")
print(f"  screening length lam = {lam * BOHR:.4f} angstrom")
print(f"  plane binding at d0: image {W_ev:.3f} eV,"
      f" screened {screened_at_cut * HARTREE:.3f} eV")
print("neglected effects, jellium functional with trial profile:")
for weight, w_fit, c, drop, mesh, slope, spill in jellium:
    print(f"  Weizsaecker weight {weight:.3f}: W = {w_fit * HARTREE:.3f} eV")
    print(f"    c = {c:.4f}; 1/2 + c = {0.5 + c:.4f}")
    print(f"    shift of c: smallest size dropped {drop:.4f},"
          f" step doubled {mesh:.5f}")
    print(f"    c e^2/R in example = {c * unit:.4f} eV")
    print(f"    charging radius: slope {slope:.4f},"
          f" offset {spill * BOHR:.3f} angstrom")
    change = coulomb / 2 * (1 / (R_ang + spill * BOHR) - 1 / R_ang)
    print(f"    change of e^2/(2R) by offset = {change:.4f} eV")
print(f"shells, hard sphere, N = {counts[0]} to {counts[-1]}:")
print(f"  Fermi energy {fermi * HARTREE:.3f} eV,"
      f" mean top level {top.mean() * HARTREE:.3f} eV")
print(f"  top level: rms spread {top.std() * HARTREE:.3f} eV,"
      f" full range {np.ptp(top) * HARTREE:.3f} eV")
print(f"thermal energy at 300 K: {KB * 300:.4f} eV")
print("verified")
```

Running it gives:

```
conductor energy, formula minus fit, largest: 4.4e-12 e^2/R
curvature coefficient of work above fixed d: 3/8 e^2/R
screening sphere, energies in e^2/lam:
  R/lam=12: extraction, shells 0.54544, formula 0.54545
  R/lam=24: extraction, shells 0.52169, formula 0.52174
multipole response, largest error: 9.1e-06
binding at surface of screening plane: 0.33333 e^2/lam
large sphere: R/lam=4000, d/lam=40
  curvature work above d: 0.37568 e^2/R
  curvature work below d: 0.12444 e^2/R
  sum: 0.50013 e^2/R
sodium-like example (rough typical inputs):
  R = 10.0 angstrom, W = 2.80 eV, rs = 4.0 bohr
  number of electrons: 105
  e^2 = 14.3996 eV angstrom; e^2/R = 1.4400 eV
  e^2/(2R) = 0.7200 eV; 3e^2/(8R) = 0.5400 eV
  missing e^2/(8R) = 0.1800 eV
  I classical = 3.520 eV
  I with 3/8 = 3.340 eV
  A classical = 2.080 eV
  A with 5/8 = 1.900 eV
  image cutoff d0 = 1.2857 angstrom
  full image work from d0 = 3.3415 eV
  cutoff giving 1/2 = 1.2088 angstrom
  shift needed = -0.0769 angstrom
  estimate -d0^2/(2R) = -0.0826 angstrom
  screening length lam = 0.6770 angstrom
  plane binding at d0: image 2.800 eV, screened 1.851 eV
neglected effects, jellium functional with trial profile:
  Weizsaecker weight 0.111: W = 2.620 eV
    c = -0.0677; 1/2 + c = 0.4323
    shift of c: smallest size dropped 0.0007, step doubled 0.00000
    c e^2/R in example = -0.0975 eV
    charging radius: slope 1.0008, offset 0.399 angstrom
    change of e^2/(2R) by offset = -0.0276 eV
  Weizsaecker weight 1.000: W = 3.632 eV
    c = -0.3228; 1/2 + c = 0.1772
    shift of c: smallest size dropped -0.0001, step doubled 0.00002
    c e^2/R in example = -0.4648 eV
    charging radius: slope 1.0024, offset 0.964 angstrom
    change of e^2/(2R) by offset = -0.0633 eV
shells, hard sphere, N = 70 to 158:
  Fermi energy 3.132 eV, mean top level 3.165 eV
  top level: rms spread 0.167 eV, full range 0.620 eV
thermal energy at 300 K: 0.0259 eV
verified
```
